# Least coverage of a sterically saturated layer of equal hard disks: verification in Python

```python
"""
Result under test: equal hard disks of diameter d that leave no room for a
further disk cover at least pi/(6 sqrt 3) of the plane; the value is the limit
of a triangular lattice of spacing sqrt(3) d.  The largest coverage is 3 times it.
Symbols: d disk diameter; coverage = (centres per area) * pi d^2 / 4;
R circumradius of a triangle of neighbouring centres with an empty circumcircle;
hole radius = largest distance from any point of the plane to its nearest centre.
Binding sites, where used, form a square grid of spacing b.
Geometry tests use d = 1; the worked example uses nm.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize
from scipy.spatial import Delaunay, cKDTree

rng = np.random.default_rng(12)
least_coverage = np.pi / (6 * np.sqrt(3))
triangle_factor = 3 * np.sqrt(3) / 4


def periodic_triangles(fractional, cell, copies):
    """Areas, circumradii and circumcentres of the triangles in one period."""
    steps = np.arange(-copies, copies + 1)
    shifts = np.array([(i, j) for i in steps for j in steps], float)
    points = (fractional[None] + shifts[:, None]).reshape(-1, 2) @ cell
    corners = points[Delaunay(points).simplices]
    middle = corners.mean(axis=1) @ np.linalg.inv(cell)
    corners = corners[np.all(np.floor(middle + 1e-7) == 0, axis=1)]
    sides = corners[:, 1:] - corners[:, :1]
    areas = 0.5 * np.abs(sides[:, 0, 0] * sides[:, 1, 1]
                         - sides[:, 0, 1] * sides[:, 1, 0])
    right = 0.5 * np.sum(sides**2, axis=2)[..., None]
    offset = np.linalg.solve(sides, right)[..., 0]
    return areas, np.linalg.norm(offset, axis=1), corners[:, 0] + offset


def random_saturated(box):
    """Random sequential filling of a periodic box (d = 1) until provably full.
    Small squares that may still hold a free point are kept and subdivided."""
    size = 0.5
    ticks = np.arange(int(round(box / size))) * size
    squares = np.array([(x, y) for x in ticks for y in ticks])
    centres = rng.random((1, 2)) * box
    while len(squares):
        chosen = rng.integers(len(squares), size=max(50, 4 * len(squares)))
        trials = (squares[chosen] + size * rng.random((len(chosen), 2))) % box
        distance, _ = cKDTree(centres, boxsize=box).query(trials)
        trials = trials[distance >= 1]
        fresh = np.empty((len(trials), 2))
        count = 0
        for trial in trials:
            gap = np.abs(fresh[:count] - trial)
            gap = np.minimum(gap, box - gap)
            if count == 0 or np.min(np.sum(gap**2, axis=1)) >= 1:
                fresh[count] = trial
                count += 1
        centres = np.vstack([centres, fresh[:count]])
        size /= 2
        quarters = size * np.array([(0, 0), (0, 1), (1, 0), (1, 1)])
        squares = (squares[:, None] + quarters[None]).reshape(-1, 2)
        middles = (squares + size / 2) % box
        near = min(4, len(centres))
        _, index = cKDTree(centres, boxsize=box).query(middles, k=near)
        index = np.asarray(index).reshape(len(middles), near)
        gap = np.abs(centres[index] - middles[:, None])
        gap = np.minimum(gap, box - gap) + size / 2
        covered = np.any(np.sum(gap**2, axis=2) < 1, axis=1)
        squares = squares[~covered]
    return centres


# Largest triangle in a unit circle, by sampling corners on the circle.
angle = rng.random((300000, 3)) * 2 * np.pi
x, y = np.cos(angle), np.sin(angle)
sampled = 0.5 * np.abs((x[:, 1] - x[:, 0]) * (y[:, 2] - y[:, 0])
                       - (x[:, 2] - x[:, 0]) * (y[:, 1] - y[:, 0]))
assert sampled.max() <= triangle_factor + 1e-12
assert sampled.max() > triangle_factor - 2e-3  # finite sampling

# Random saturated layers: every link of the argument is examined.
box = 30.0
random_coverages = []
for run in range(3):
    centres = random_saturated(box)
    tree = cKDTree(centres, boxsize=box)
    pair_distance = tree.query(centres, k=2)[0][:, 1]
    assert pair_distance.min() >= 1 - 1e-12
    areas, radii, middles = periodic_triangles(centres / box, box * np.eye(2), 1)
    assert len(areas) == 2 * len(centres)
    assert abs(areas.sum() - box**2) < 1e-6
    assert np.max(np.abs(tree.query(middles % box)[0] - radii)) < 1e-7
    assert radii.max() < 1
    assert np.all(areas <= triangle_factor * radii**2 + 1e-10)
    assert areas.min() >= np.sqrt(3) / 4 - 1e-10
    ticks = np.arange(400) * box / 400
    grid = np.stack(np.meshgrid(ticks, ticks), axis=-1).reshape(-1, 2)
    grid_hole = tree.query(grid)[0].max()
    # a grid point lies within half a grid diagonal of the true hole centre
    assert radii.max() - box / 400 / np.sqrt(2) <= grid_hole <= radii.max() + 1e-9
    reopened = periodic_triangles(centres[1:] / box, box * np.eye(2), 1)[1]
    assert reopened.max() >= 1
    random_coverages.append(len(centres) * np.pi / 4 / box**2)
    assert random_coverages[-1] > least_coverage
random_coverage = np.mean(random_coverages)
last_count, last_triangles, last_hole = len(centres), len(areas), radii.max()


# Best lattice: coverage when the hole radius is scaled to d.
def lattice_coverage(shape):
    shear, height = shape
    if not (0.01 < shear < 0.6 and 0.6 < height < 2):
        return 10.0
    cell = np.array([[1, 0], [shear, height]])
    hole = periodic_triangles(np.zeros((1, 2)), cell, 4)[1].max()
    return np.pi * hole**2 / (4 * height)


best = minimize(lattice_coverage, [0.1, 1.3], method="Nelder-Mead",
                options=dict(xatol=1e-7, fatol=1e-11, maxiter=400))
assert abs(best.fun - least_coverage) < 1e-6

# Distorted triangular lattices with 16 centres per period try to beat it.
triangular = np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
base = np.array([(i, j) for i in range(4) for j in range(4)]) / 4
attempts = []
for trial in range(200):
    strength = 10 ** rng.uniform(-3, -0.7)
    cell = 4 * triangular @ (np.eye(2) + strength * rng.normal(size=(2, 2)) / 3)
    moved = base + strength * rng.normal(size=base.shape) / 8
    hole = periodic_triangles(moved, cell, 2)[1].max()
    attempts.append(16 * np.pi * hole**2 / 4 / abs(np.linalg.det(cell)))
assert min(attempts) >= least_coverage - 1e-10

# Just inside the limiting spacing no disk fits; just outside one does.
near_limit = {}
for scale in (0.999, 1.001):
    cell = scale * np.sqrt(3) * triangular
    hole = periodic_triangles(np.zeros((1, 2)), cell, 4)[1].max()
    near_limit[scale] = (hole, np.pi / 4 / np.linalg.det(cell))
assert near_limit[0.999][0] < 1 < near_limit[1.001][0]
assert near_limit[1.001][1] < least_coverage < near_limit[0.999][1]

# Finite squares laid at random on the nearly sparsest saturated lattice.
steps = np.arange(-25, 26)
patch = np.array([(i, j) for i in steps for j in steps]) @ (
    0.999 * np.sqrt(3) * triangular)
window_ratios = []
for trial in range(500):
    turn, width = rng.uniform(0, np.pi), rng.uniform(0.5, 12)
    rotation = np.array([[np.cos(turn), -np.sin(turn)],
                         [np.sin(turn), np.cos(turn)]])
    placed = patch @ rotation + rng.uniform(-2, 2, 2)
    outside = np.maximum(0, np.maximum(-placed, placed - width))
    number = np.sum(np.linalg.norm(outside, axis=1) < 1)
    window_ratios.append(number / (2 * width**2 / (3 * np.sqrt(3))))
assert min(window_ratios) >= 1

close_coverage = np.pi / 4 / np.linalg.det(triangular)
assert abs(close_coverage / least_coverage - 3) < 1e-12

# Worked example: rough typical values for a bulky La precursor on LaMnO3.
footprint = 1.0          # nm
cell_edge = 0.39         # nm, pseudocubic; also the spacing of binding sites
celsius = 250.0
temperature = celsius + constants.zero_Celsius
thermal_energy = constants.k * temperature / constants.e
disk_area = np.pi * footprint**2 / 4

# Discrete sites: sparsest saturated sublattice, largest period first.
reach = int(footprint / cell_edge) + 1
blocked = [(i, j) for i in range(-reach, reach + 1)
           for j in range(-reach, reach + 1)
           if cell_edge * np.hypot(i, j) < footprint]


def sparsest_sublattice():
    for period in range(len(blocked), 0, -1):
        for rows in range(1, period + 1):
            if period % rows:
                continue
            columns = period // rows
            for slip in range(columns):
                classes = [((i - (j // rows) * slip) % columns, j % rows)
                           for i, j in blocked]
                if len(set(classes)) == period and classes.count((0, 0)) == 1:
                    return period, columns, rows, slip
    raise AssertionError("no saturated sublattice found")


sites_per_molecule, columns, rows, slip = sparsest_sublattice()
wide = np.arange(-40, 41)
occupied = cell_edge * np.array([(i * columns + j * slip, j * rows)
                                 for i in wide for j in wide])
sites = cell_edge * np.array([(i, j) for i in range(-12, 13)
                              for j in range(-12, 13)])
site_tree = cKDTree(occupied)
assert site_tree.query(sites)[0].max() < footprint
assert site_tree.query([0.0, 0.0], k=2)[0][1] >= footprint
site_coverage = disk_area / (sites_per_molecule * cell_edge**2)
site_bound = disk_area / (len(blocked) * cell_edge**2)
assert site_coverage < least_coverage

# Soft ligands, one neighbour pressing: repulsion kT exp(compression/decay); one
# success is expected when attempts * exp(-repulsion/kT) = 1.  In the middle of a
# hole of the sparsest lattice three neighbours press equally; the compression is
# then only about 0.034 nm and the gain in La per area about 7 %, provided that all
# attempts are made at that point.  Spread evenly over the triangle between the
# three neighbours, the same 1e4 attempts give a gain of only about 0.5 %.
decay = 0.03             # nm
attempt_number = 1e4
compression = decay * np.log(np.log(attempt_number))
solved = brentq(lambda s: np.log(attempt_number) - np.exp(s / decay), 0, 0.3)
assert abs(compression - solved) < 1e-9
soft_gain = (footprint / (footprint - compression))**2 - 1
squeeze_energy = thermal_energy * np.exp(compression / decay)

# Hotter surface: the distance at which a fixed repulsion law equals kT shrinks.
warming = 50.0
shrink = decay * np.log((temperature + warming) / temperature)
solved = brentq(lambda s: np.exp(s / decay) - 1 - warming / temperature, 0, 0.1)
assert abs(shrink - solved) < 1e-9
warm_gain = (footprint / (footprint - shrink))**2 - 1

print(f"least saturated coverage          {least_coverage:.6f}")
print(f"close-packed coverage             {close_coverage:.6f}")
print(f"ratio close-packed / least        {close_coverage/least_coverage:.4f}")
print(f"best lattice found: coverage      {best.fun:.6f}")
print(f"  its shear, height (side = 1)    {best.x[0]:.4f}, {best.x[1]:.4f}")
print(f"lowest of 200 distorted lattices  {min(attempts):.6f}")
for scale, (hole, coverage) in near_limit.items():
    print(f"spacing {scale:.3f} sqrt(3) d: hole/d   {hole:.4f}")
    print(f"  its coverage                    {coverage:.6f}")
print(f"smallest count/bound, 500 squares {min(window_ratios):.3f}")
print(f"random filling: box side / d      {box:.0f}")
print("random coverages, 3 runs          "
      + ", ".join(f"{value:.4f}" for value in random_coverages))
print(f"random coverage, mean             {random_coverage:.4f}")
print(f"last run: disks, triangles        {last_count}, {last_triangles}")
print(f"last run: largest hole / d        {last_hole:.4f}")
print(f"footprint diameter                {footprint:.2f} nm")
print(f"footprint area                    {disk_area:.4f} nm^2")
print(f"pseudocubic cell edge             {cell_edge:.2f} nm")
print(f"surface cells per area            {cell_edge**-2:.3f} nm^-2")
print(f"limiting lattice spacing          {np.sqrt(3)*footprint:.3f} nm")
for name, coverage in (("sparsest, free landing", least_coverage),
                       ("random filling", random_coverage),
                       ("close-packed", close_coverage),
                       ("sparsest on site grid", site_coverage)):
    density = coverage / disk_area
    print(f"{name}: La per area  {density:.3f} nm^-2")
    print(f"  fraction of one LaO layer       {density*cell_edge**2:.4f}")
    print(f"  film per La pulse               {density*cell_edge**3:.4f} nm")
print(f"sites blocked by one molecule     {len(blocked)}")
print(f"sites per molecule, sparsest      {sites_per_molecule}")
print(f"  repeat vectors (sites)          ({columns},0), ({slip},{rows})")
print(f"  coverage on site grid           {site_coverage:.4f}")
print(f"  counting bound on site grid     {site_bound:.4f}")
print(f"  change from continuum bound     {100*(site_coverage/least_coverage-1):.1f} %")
print(f"footprint +10 %: La per area      {100*(1.1**-2-1):+.1f} %")
print(f"footprint -10 %: La per area      {100*(0.9**-2-1):+.1f} %")
print(f"temperature                       {temperature:.2f} K")
print(f"thermal energy kT                 {thermal_energy:.4f} eV")
print(f"repulsion decay length            {decay:.3f} nm")
print(f"attempts per place                {attempt_number:.0f}")
print(f"soft compression, one neighbour   {compression:.4f} nm")
print(f"  repulsion overcome              {squeeze_energy:.3f} eV")
print(f"  change of La per area           {100*soft_gain:+.1f} %")
print(f"warming by {warming:.0f} K: diameter change   {-shrink:.4f} nm")
print(f"  change of La per area           {100*warm_gain:+.2f} %")
print("every check passed")
```

It prints:

```
least saturated coverage          0.302300
close-packed coverage             0.906900
ratio close-packed / least        3.0000
best lattice found: coverage      0.302300
  its shear, height (side = 1)    0.5000, 0.8660
lowest of 200 distorted lattices  0.302776
spacing 0.999 sqrt(3) d: hole/d   0.9990
  its coverage                    0.302905
spacing 1.001 sqrt(3) d: hole/d   1.0010
  its coverage                    0.301696
smallest count/bound, 500 squares 1.301
random filling: box side / d      30
random coverages, 3 runs          0.5533, 0.5472, 0.5454
random coverage, mean             0.5486
last run: disks, triangles        625, 1250
last run: largest hole / d        0.9986
footprint diameter                1.00 nm
footprint area                    0.7854 nm^2
pseudocubic cell edge             0.39 nm
surface cells per area            6.575 nm^-2
limiting lattice spacing          1.732 nm
sparsest, free landing: La per area  0.385 nm^-2
  fraction of one LaO layer       0.0585
  film per La pulse               0.0228 nm
random filling: La per area  0.699 nm^-2
  fraction of one LaO layer       0.1062
  film per La pulse               0.0414 nm
close-packed: La per area  1.155 nm^-2
  fraction of one LaO layer       0.1756
  film per La pulse               0.0685 nm
sparsest on site grid: La per area  0.329 nm^-2
  fraction of one LaO layer       0.0500
  film per La pulse               0.0195 nm
sites blocked by one molecule     21
sites per molecule, sparsest      20
  repeat vectors (sites)          (20,0), (8,1)
  coverage on site grid           0.2582
  counting bound on site grid     0.2459
  change from continuum bound     -14.6 %
footprint +10 %: La per area      -17.4 %
footprint -10 %: La per area      +23.5 %
temperature                       523.15 K
thermal energy kT                 0.0451 eV
repulsion decay length            0.030 nm
attempts per place                10000
soft compression, one neighbour   0.0666 nm
  repulsion overcome              0.415 eV
  change of La per area           +14.8 %
warming by 50 K: diameter change   -0.0027 nm
  change of La per area           +0.55 %
every check passed
```
